THE RESULT UNDER COMMENT

Parts fail at an unknown constant rate λ, and λ has a gamma(a, b) prior. After r failures in accumulated test time T:

(i) the posterior of λ is gamma(a + r, b + T);
(ii) its mean is (a + r)/(b + T);
(iii) its upper bound at probability C is λ_C = χ²(C; 2a + 2r) / [2(b + T)];
(iv) a further part survives a time t with probability R(t) = [(b + T)/(b + T + t)]^(a + r);
(v) the flat prior a = 1, b = 0 turns (iii) into the classical bound of a time-terminated test.

Running case: a model lot of 77 gate-oxide capacitors is held at constant bias and temperature for 1000 hours each, and none breaks down. The prior is Jeffreys' prior, a = 1/2 and b = 0. The rate refers to this bias and temperature.


CONVENTIONS

1. At "gamma(a, b)". The second parameter is a rate, not a scale: p(λ) = b^a λ^(a−1) e^(−bλ) / Γ(a) for λ > 0. Since bλ is a pure number, b is a time and can be added to T. The shape a is a pure number and can be added to the count r.

2. At "χ²(C; ν)". This is the value that a chi-square variable with ν degrees of freedom stays below with probability C. A table of upper tails must be entered at 1 − C.

3. At "accumulated test time". T is the sum of the times that all parts spent on test, survivors included. In the running case T = 77 × 1000 = 7.70 × 10⁴ part-hours. Times below are in hours and rates are per hour.


FIRST DERIVATION: DENSITIES AND BAYES' THEOREM

4. At "the posterior is gamma". Let each failed part be replaced at once, so that T is fixed in advance. With constant λ the number of failures is then a Poisson variable of mean λT:

P(r | λ) = (λT)^r e^(−λT) / r!

Multiply by the prior and keep the factors that contain λ:

p(λ | r) ∝ λ^r e^(−λT) · λ^(a−1) e^(−bλ) = λ^(a+r−1) e^(−(b+T)λ)

Write α = a + r and β = b + T. The substitution v = βλ gives the normalising integral:

∫₀^∞ λ^(α−1) e^(−βλ) dλ = Γ(α)/β^α

Hence p(λ | r) = β^α λ^(α−1) e^(−βλ) / Γ(α), which is gamma(α, β). The factors T^r and r! cancelled because they do not contain λ.

5. At "its mean". One more power of λ raises the shape in the same integral by one:

E[λ] = (β^α/Γ(α)) · Γ(α+1)/β^(α+1) = α/β

The last step uses Γ(α+1) = αΓ(α).

6. At "χ²". The factor 2 comes from a change of variable. Put y = 2βλ, so dλ = dy/(2β). The posterior density of y is

y^(α−1) e^(−y/2) / (2^α Γ(α))

This is the chi-square density with ν = 2α degrees of freedom. Therefore λ stays below λ_C with probability C when 2βλ_C = χ²(C; 2α), which is (iii).

7. At "a further part survives". If λ were known, the survival probability would be e^(−λt). Since λ is not known, average over the posterior:

R(t) = (β^α/Γ(α)) ∫₀^∞ λ^(α−1) e^(−(β+t)λ) dλ = [β/(β+t)]^α

This is (iv), and the first derivation is complete.


SECOND DERIVATION: SURVIVAL PROBABILITIES UPDATED EVENT BY EVENT

8. The object that is updated. Let L(s) = E[e^(−sλ)], averaged over the present knowledge of λ. It is the probability that the next stretch s of test time passes without failure. It is also the Laplace transform of the distribution of λ, and that transform determines the distribution. No posterior density has to be written.

9. The starting function. For b > 0 the gamma prior obeys λp′(λ) = (a − 1 − bλ)p(λ). Multiply by e^(−sλ) and integrate over λ. On the left, integration by parts gives −L − sL′; the boundary terms vanish because λp(λ) tends to 0 at both ends. On the right stands (a − 1)L + bL′. Together:

(b + s)L′(s) = −aL(s), with L(0) = 1

The solution is L(s) = [b/(b+s)]^a.

10. What a quiet stretch does. Suppose a time u passes without failure. By the definition of conditional probability the new function is

L_new(s) = P(no failure in u + s)/P(no failure in u) = L(u+s)/L(u)

If L(s) = [β/(β+s)]^α, this becomes [(β+u)/(β+u+s)]^α. A quiet stretch adds u to β and leaves α alone. The stretch may be shared among many parts: for given λ their survival probabilities multiply, so their times add in the exponent.

11. What a failure does. Suppose a failure falls within a short time δ. The probability of this failure followed by a quiet stretch s is E[(1 − e^(−λδ))e^(−λs)] = L(s) − L(s+δ). Divide by the probability of the failure and let δ shrink:

L_new(s) = lim [L(s) − L(s+δ)]/[1 − L(δ)] = L′(s)/L′(0)

For L(s) = [β/(β+s)]^α the derivative is L′(s) = −αβ^α(β+s)^(−α−1), so L_new(s) = [β/(β+s)]^(α+1). A failure adds 1 to α and leaves β alone.

12. The whole record. Start at (a, b). The quiet stretches add up to T and the failures add up to r, in whatever order they come:

L(s) = [(b+T)/(b+T+s)]^(a+r)

By comment 9 this is the transform of gamma(a + r, b + T), which is (i). Setting s = t gives (iv) at once. The mean is −L′(0) = (a + r)/(b + T), which is (ii).

13. The bound without a density. With α = a + r and β = b + T, the variable Y = 2βλ has the transform E[e^(−qY)] = L(2βq) = (1+2q)^(−α). The square of a standard normal variable Z has the transform

(1/√(2π)) ∫ e^(−(1/2+q)z²) dz = (1+2q)^(−1/2), integrated over all z

A sum of 2α independent squares therefore has the transform of Y. That sum is the chi-square variable with 2α degrees of freedom when 2α is a whole number. For other α > 0 the same transform defines the chi-square distribution. This gives (iii) again.

14. At "b = 0". Here the second route needs care with the order of steps. Before any data, [b/(b+s)]^a tends to 0 for each s > 0 as b → 0, so no starting distribution is left. Update first and take the limit afterwards: L(s) tends to [T/(T+s)]^(a+r). For T > 0 and a + r > 0 this is the transform of gamma(a + r, T), and by the continuity theorem the posterior distributions converge to it.


WHAT EACH ROUTE ASSUMES

15. Both routes. One rate λ, constant in time, is shared by all parts; for given λ the parts fail independently; the prior is a gamma density or its limit b → 0. Constancy is what allows times to be added. If the hazard depended on age, with integral H(t) up to age t, then n parts would all survive t with probability e^(−nH(t)), which is not in general a function of the product nt.

16. The first route. It uses the Poisson count at a fixed T and Bayes' theorem for densities. It accepts b = 0 directly, provided the posterior can be normalised, which requires a + r > 0 and b + T > 0. The choice a = 0 with no failures is thereby excluded, since e^(−λT)/λ has an infinite integral at λ = 0.

17. The second route. It uses conditional probabilities of observable events, a proper prior with b > 0 at the start, and the uniqueness of Laplace transforms. It needs neither a fixed T nor a Poisson count, but it does need the failures to be taken one at a time and the test to be stopped by a rule that looks at nothing beyond the record so far. The case b = 0 enters as a limit.


THE TWO NAMED PRIORS

18. At "Jeffreys". The prior is proportional to the square root of the Fisher information. The log-likelihood is r ln λ − λT plus terms free of λ, and its second derivative is −r/λ². The information is thus E[r]/λ². With replacement E[r] = λT, so the information is T/λ and the prior is λ^(−1/2), that is a = 1/2, b = 0.

19. The test plan enters here. If n parts run for t₀ without replacement, E[r] = n(1 − e^(−λt₀)), and Jeffreys' rule gives √(1 − e^(−λt₀))/λ. This goes as λ^(−1/2) for small λ and as 1/λ for large λ, which no gamma form does. The running case therefore takes the plan with replacement; as nothing failed, no replacement was made.

20. At "flat". Flat in λ is not flat in the mean life θ = 1/λ: since dλ = −dθ/θ², the prior becomes 1/θ². Jeffreys' prior becomes θ^(−3/2), and the rule applied to θ directly gives the same, because the information in θ is (T/λ)(dλ/dθ)² = T/θ³.

21. At "reproduces the classical bound". The classical bound is the rate at which r or fewer failures would have probability 1 − C. With x = λT that probability is S(x) = Σ e^(−x)x^k/k!, summed from k = 0 to r. In dS/dx neighbouring terms cancel and −e^(−x)x^r/r! remains. Since S tends to 0 for large x,

S(x) = ∫ₓ^∞ v^r e^(−v)/r! dv

The right side is the posterior probability that λ exceeds x/T when a = 1 and b = 0. Setting both to 1 − C gives the same bound, χ²(C; 2r + 2)/(2T). The premise is a fixed T.


ZERO FAILURES IN 77 PARTS

22. The posterior. With a = 1/2, b = 0 and r = 0 it is gamma(1/2, T), with density √(T/π) λ^(−1/2) e^(−λT). The density is infinite at λ = 0 but integrable, since λ^(−1/2) integrates to 2√λ. Its mean is 1/(2T) = 6.49 × 10⁻⁶ per hour.

23. The bound as an error function. One degree of freedom means 2λT = Z², so λ stays below λ_C with probability P(|Z| < √(2λ_C T)). The condition is

erf(√(λ_C T)) = C

For C = 0.9 the root is λ_C T = 1.35, and λ_C = 1.76 × 10⁻⁵ per hour. As the density falls steadily from λ = 0, the interval from 0 to λ_C is also the shortest one that holds probability C.

24. The flat prior on the same data. Now the posterior is exponential, and 1 − e^(−λ_C T) = C gives λ_C = −ln(1 − C)/T = 2.99 × 10⁻⁵ per hour. This is larger than the Jeffreys bound, and it is so for each C between 0 and 1: by their transforms, a gamma(1, T) variable is the sum of two independent gamma(1/2, T) variables, and such a sum exceeds either of them.

25. A credible bound is not a confidence bound. Let the true rate lie just above the Jeffreys bound for zero failures. A test then shows no failure with probability close to e^(−1.35) = 0.259, and each such test yields a bound below the true rate. A classical bound at C = 0.9 may miss with probability at most 0.10. The Jeffreys bound states a posterior probability and does not give that guarantee.

26. The mean can exceed an "upper bound". The posterior probability that λ lies below its mean 1/(2T) is erf(√(1/2)) = 0.683. At C = 0.6 the upper bound is 4.60 × 10⁻⁶ per hour, which is less than the mean. A quoted rate must therefore say which of the two it is.

27. Do not invert the mean. The posterior mean of 1/λ is infinite here, because λ^(−1)·λ^(−1/2) is not integrable at λ = 0. Quantiles do invert: the mean life exceeds 1/λ_C = 5.69 × 10⁴ hours with posterior probability 0.9.

28. One more part. For a further test of t₀ = 1000 hours, R = [n/(n+1)]^(1/2) = 0.9936. The test length has cancelled.

29. A whole second lot. Let 77 new parts share the same λ and run equally long. Together they add a time T, so all survive with probability [T/(2T)]^(1/2) = 0.707. Raising the single-part value to the power 77 gives 0.608, which is too low: the parts are independent for given λ, but the unknown λ is common to them, and each survival makes the next more probable. Inserting the mean rate into e^(−λT) gives 0.607, also too low, as Jensen's inequality requires for a convex function of λ.

30. A falling hazard from constant rates. From (iv), −d ln R/dt = (a + r)/(b + T + t), which decreases with t. No part improves with age in this model. What changes is the knowledge of λ: survival up to t is itself evidence for a low rate. At t = 0 the expression equals the posterior mean, so (ii) is the predictive hazard at the start of service.